# Zero-point correction to the absorption energy of hydrogen in palladium: a numerical check

```python
"""Zero-point correction to hydrogen absorption, per H atom.

Result under test: correction = 3/2 * site_quantum - 1/4 * h2_quantum.
site_quantum: harmonic quantum of each of three modes of H in an octahedral site.
h2_quantum: harmonic stretch quantum of H2.
Reaction: 1/2 H2 + empty site -> H in site; negative means more exothermic.
Energies are in meV, lengths in nm, temperatures in K.
Auxiliary material values are rough and serve only to size neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

meV = const.e * 1e-3
kB = const.k / meV
mass_H = const.m_p + const.m_e
hbar2_over_m = const.hbar**2 / mass_H / meV * 1e18
hbar2_over_mu = 2 * hbar2_over_m

site_quantum = 69.0
h2_quantum = 546.0
temperature = 300.0
kT = kB * temperature

# Rough typical values for the error estimates.
pd_h_distance = 0.20
repulsion_range = 0.03
h2_bond = 0.074
h2_depth = 4700.0
debye_temperature = 270.0
gruneisen = 2.0
expansion_ratio = 0.2

site_zpe = 1.5 * site_quantum
h2_zpe = 0.5 * h2_quantum
correction = site_zpe - 0.5 * h2_zpe


def kinetic_matrix(grid, hbar2_over_mass):
    """Kinetic energy in a uniform sinc basis."""
    spacing = grid[1] - grid[0]
    index = np.arange(len(grid))
    difference = index[:, None] - index[None, :]
    safe = np.where(difference == 0, 1, difference)
    matrix = 2.0 * (-1.0) ** np.abs(difference) / safe**2
    np.fill_diagonal(matrix, np.pi**2 / 3)
    return hbar2_over_mass * matrix / (2 * spacing**2)


def site_levels(potential, points):
    """Lowest four levels of H on a grid within about 0.1 nm of the site centre per axis."""
    width = np.sqrt(hbar2_over_m / site_quantum)
    grid = np.linspace(-4.1 * width, 4.1 * width, points)
    kinetic = kinetic_matrix(grid, hbar2_over_m)
    unit = np.eye(points)
    hamiltonian = np.kron(np.kron(kinetic, unit), unit)
    hamiltonian += np.kron(np.kron(unit, kinetic), unit)
    hamiltonian += np.kron(np.kron(unit, unit), kinetic)
    x, y, z = np.meshgrid(grid, grid, grid, indexing="ij")
    values = potential(np.stack([x, y, z], axis=-1)).ravel()
    hamiltonian[np.diag_indices_from(hamiltonian)] += values
    return eigh(hamiltonian, eigvals_only=True, subset_by_index=[0, 3])


def hessian(function, position, step=2e-4):
    """Second derivatives by central differences."""
    size = len(position)
    shifts = np.eye(size) * step
    result = np.empty((size, size))
    for i in range(size):
        for j in range(size):
            a, b = shifts[i], shifts[j]
            result[i, j] = (
                function(position + a + b) - function(position + a - b)
                - function(position - a + b) + function(position - a - b)
            ) / (4 * step**2)
    return result


# Cubic symmetry and its loss when two opposite neighbours move outward.
directions = np.vstack([np.eye(3), -np.eye(3)])
neighbours = pd_h_distance * directions


def repulsion(position, sites=neighbours):
    total = 0.0
    for site in sites:
        distance = np.linalg.norm(position - site, axis=-1)
        total = total + np.exp(-(distance - pd_h_distance) / repulsion_range)
    return total


cubic_stiffness = np.linalg.eigvalsh(hessian(repulsion, np.zeros(3)))
assert np.ptp(cubic_stiffness) / cubic_stiffness.mean() < 1e-4
stretched = neighbours * np.array([1.0, 1.0, 1.05])
stretched_stiffness = np.linalg.eigvalsh(
    hessian(lambda position: repulsion(position, stretched), np.zeros(3)))
assert np.ptp(stretched_stiffness) / stretched_stiffness.mean() > 0.05

# Three-dimensional harmonic site, from its Hamiltonian.
site_stiffness = site_quantum**2 / hbar2_over_m
harmonic_levels = site_levels(
    lambda position: 0.5 * site_stiffness * np.sum(position**2, axis=-1), 13)
assert abs(harmonic_levels[0] - site_zpe) < 0.02
assert np.max(np.abs(np.diff(harmonic_levels[1:]))) < 0.02
assert abs(harmonic_levels[1] - harmonic_levels[0] - site_quantum) < 0.05

# Same curvature, with the anharmonic terms of the six-neighbour repulsion.
amplitude = site_stiffness / cubic_stiffness.mean()


def anharmonic_site(position):
    return amplitude * (repulsion(position) - repulsion(np.zeros(3)))


anharmonic_levels = site_levels(anharmonic_site, 13)
coarse_levels = site_levels(anharmonic_site, 11)
assert np.max(np.abs(anharmonic_levels - coarse_levels)) < 0.1
site_shift = anharmonic_levels[0] - site_zpe
site_fundamental = anharmonic_levels[1] - anharmonic_levels[0]

# A free diatomic molecule has one vibration among its six coordinates.
h2_stiffness = h2_quantum**2 / hbar2_over_mu


def molecule_potential(coordinates):
    distance = np.linalg.norm(coordinates[3:] - coordinates[:3])
    return 0.5 * h2_stiffness * (distance - h2_bond)**2


molecule_position = np.array([0.0, 0.0, 0.0, h2_bond, 0.0, 0.0])
squared_quanta = np.linalg.eigvalsh(
    hbar2_over_m * hessian(molecule_potential, molecule_position))
assert np.max(np.abs(squared_quanta[:5])) < 1e-3 * squared_quanta[5]
assert abs(np.sqrt(squared_quanta[5]) - h2_quantum) < 0.1
vibration_count = int(np.sum(squared_quanta > 1e-3 * squared_quanta[5]))

# Harmonic and Morse ground energies of the relative motion.
stretch = np.linspace(-0.07, 0.10, 201)
stretch_kinetic = kinetic_matrix(stretch, hbar2_over_mu)
h2_numeric = np.linalg.eigvalsh(
    stretch_kinetic + np.diag(0.5 * h2_stiffness * stretch**2))[0]
morse_rate = np.sqrt(h2_stiffness / (2 * h2_depth))
morse = h2_depth * (1 - np.exp(-morse_rate * stretch))**2
morse_numeric = np.linalg.eigvalsh(stretch_kinetic + np.diag(morse))[0]
morse_shift = -h2_quantum**2 / (16 * h2_depth)
assert abs(h2_numeric - h2_zpe) < 0.01
assert abs(morse_numeric - h2_zpe - morse_shift) < 0.01
numeric_correction = harmonic_levels[0] - 0.5 * h2_numeric
assert abs(numeric_correction - correction) < 0.03

# The sign change, located from the numerical scaling of the site energy.
break_even = h2_quantum / 6
numeric_break_even = brentq(
    lambda quantum: harmonic_levels[0] * quantum / site_quantum
    - 0.5 * h2_numeric, 1.0, 300.0)
assert abs(numeric_break_even - break_even) < 0.05

# Heat content of the site from explicit three-dimensional level sums.
levels = np.arange(200)
degeneracy = (levels + 1) * (levels + 2) / 2
weights = degeneracy * np.exp(-levels * site_quantum / kT)
site_heat_sum = np.sum(weights * levels * site_quantum) / np.sum(weights)
site_heat = 3 * site_quantum / np.expm1(site_quantum / kT)
assert abs(site_heat_sum - site_heat) < 1e-8

# Rotations of H2, with nuclear-spin weights 1 (even J) and 3 (odd J).
rotation_constant = hbar2_over_mu / (2 * h2_bond**2)
J = np.arange(40)
rotation_energy = rotation_constant * J * (J + 1)
spin_weight = np.where(J % 2 == 0, 1, 3)
rotation_weights = spin_weight * (2 * J + 1) * np.exp(-rotation_energy / kT)
rotation_heat = np.sum(rotation_weights * rotation_energy) / rotation_weights.sum()
odd_fraction = rotation_weights[J % 2 == 1].sum() / rotation_weights.sum()
assert abs(odd_fraction - 0.75) < 0.01
gas_heat_per_H = 0.5 * (2.5 * kT + rotation_heat)
thermal_shift = site_heat - gas_heat_per_H
frozen_rotation_per_H = 0.5 * 0.75 * 2 * rotation_constant

# Pressure at equal site occupancy, found by solving the equilibrium.
binding = -100.0
target_occupancy = 0.1
site_sum = np.sum(weights)


def equilibrium_log_pressure(site_ground, molecule_ground):
    def excess(log_pressure):
        chemical_potential = 0.5 * (kT * log_pressure + molecule_ground)
        activity = site_sum * np.exp(
            (chemical_potential - binding - site_ground) / kT)
        return activity / (1 + activity) - target_occupancy
    return brentq(excess, -60, 60, xtol=1e-12)


log_ratio = (equilibrium_log_pressure(harmonic_levels[0], h2_numeric)
             - equilibrium_log_pressure(0.0, 0.0))
pressure_factor = np.exp(2 * correction / kT)
assert abs(np.exp(log_ratio) / pressure_factor - 1) < 0.005

# Host zero-point energy and its first-order change on expansion.


def debye_zpe(theta):
    cutoff = kB * theta
    return quad(lambda energy: 0.5 * energy * 9 * energy**2 / cutoff**3,
                0, cutoff)[0]


host_zpe = 9 / 8 * kB * debye_temperature
assert abs(debye_zpe(debye_temperature) - host_zpe) < 1e-8
host_shift = -gruneisen * host_zpe * expansion_ratio
strain = 1e-4
host_slope = (
    debye_zpe(debye_temperature * (1 + strain)**(-gruneisen))
    - debye_zpe(debye_temperature * (1 - strain)**(-gruneisen))) / (2 * strain)
assert abs(host_slope * expansion_ratio - host_shift) < 1e-4

gas_anharmonic_shift = -0.5 * morse_shift
cold_shift = site_shift + gas_anharmonic_shift + host_shift
kJ_per_mol = correction * meV * const.N_A / 1000


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Input site quantum", site_quantum, "meV")
show("Input H2 quantum", h2_quantum, "meV")
show("Site zero-point energy per H", site_zpe, "meV")
show("H2 zero-point energy per molecule", h2_zpe, "meV")
show("H2 zero-point energy per H", h2_zpe / 2, "meV")
show("ZERO-POINT CORRECTION per H", correction, "meV")
show("Same correction, per mole of H", kJ_per_mol, "kJ/mol", 2)
show("Correction from grid diagonalization", numeric_correction, "meV", 3)
show("Site ground energy from 3D grid", harmonic_levels[0], "meV", 3)
show("H2 ground energy from grid", h2_numeric, "meV", 3)
print(f"Vibrations found in free H2: {vibration_count} (count)")
show("Site quantum at sign change", break_even, "meV")
show("Wrong result with one site mode", site_quantum / 2 - h2_zpe / 2, "meV")
show("Wrong result with whole H2 energy", site_zpe - h2_zpe, "meV")
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT, "meV", 2)
show("Pressure factor from correction", pressure_factor, "(ratio)", 4)
show("Rough Pd-H distance", pd_h_distance, "nm", 2)
show("Rough repulsion range", repulsion_range, "nm", 2)
show("Model anharmonic site ground energy", anharmonic_levels[0], "meV")
show("Model site anharmonic shift", site_shift, "meV")
show("Model first site excitation", site_fundamental, "meV")
show("3/2 times model first excitation", 1.5 * site_fundamental, "meV")
show("Rough H2 well depth", h2_depth / 1000, "eV")
show("Morse shift per H2 molecule", morse_shift, "meV", 2)
show("Morse effect on correction per H", gas_anharmonic_shift, "meV", 2)
show("Rough host Debye temperature", debye_temperature, "K", 0)
show("Rough Gruneisen parameter", gruneisen, "(number)", 0)
show("Rough expansion per H / host atomic volume", expansion_ratio, "(ratio)")
show("Host zero-point energy per host atom", host_zpe, "meV")
show("Host expansion effect per H", host_shift, "meV")
show("Sum of three cold model shifts per H", cold_shift, "meV")
show("Site heat content at 300 K per H", site_heat, "meV")
show("Rough H2 bond length", h2_bond, "nm", 3)
show("H2 rotational constant", rotation_constant, "meV", 2)
show("H2 rotational heat at 300 K per molecule", rotation_heat, "meV")
show("Odd-J fraction at 300 K", odd_fraction, "(fraction)", 3)
show("Gas enthalpy above ground state per H", gas_heat_per_H, "meV")
show("Thermal enthalpy shift at 300 K per H", thermal_shift, "meV")
show("Zero-point plus thermal shift per H", correction + thermal_shift, "meV")
show("Frozen odd-J energy in cold gas per H", frozen_rotation_per_H, "meV")
print("every check passed")
```

Output:

```
Input site quantum: 69.0 meV
Input H2 quantum: 546.0 meV
Site zero-point energy per H: 103.5 meV
H2 zero-point energy per molecule: 273.0 meV
H2 zero-point energy per H: 136.5 meV
ZERO-POINT CORRECTION per H: -33.0 meV
Same correction, per mole of H: -3.18 kJ/mol
Correction from grid diagonalization: -33.000 meV
Site ground energy from 3D grid: 103.500 meV
H2 ground energy from grid: 273.000 meV
Vibrations found in free H2: 1 (count)
Site quantum at sign change: 91.0 meV
Wrong result with one site mode: -102.0 meV
Wrong result with whole H2 energy: -169.5 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Pressure factor from correction: 0.0778 (ratio)
Rough Pd-H distance: 0.20 nm
Rough repulsion range: 0.03 nm
Model anharmonic site ground energy: 105.7 meV
Model site anharmonic shift: 2.2 meV
Model first site excitation: 71.3 meV
3/2 times model first excitation: 107.0 meV
Rough H2 well depth: 4.7 eV
Morse shift per H2 molecule: -3.96 meV
Morse effect on correction per H: 1.98 meV
Rough host Debye temperature: 270 K
Rough Gruneisen parameter: 2 (number)
Rough expansion per H / host atomic volume: 0.2 (ratio)
Host zero-point energy per host atom: 26.2 meV
Host expansion effect per H: -10.5 meV
Sum of three cold model shifts per H: -6.3 meV
Site heat content at 300 K per H: 15.4 meV
Rough H2 bond length: 0.074 nm
H2 rotational constant: 7.57 meV
H2 rotational heat at 300 K per molecule: 23.5 meV
Odd-J fraction at 300 K: 0.749 (fraction)
Gas enthalpy above ground state per H: 44.1 meV
Thermal enthalpy shift at 300 K per H: -28.6 meV
Zero-point plus thermal shift per H: -61.6 meV
Frozen odd-J energy in cold gas per H: 5.7 meV
every check passed
```
